# Spin-pumping damping when the metal's resistivity follows its thickness

**The result under comment.** A normal metal of thickness $d$, resistivity $\rho$ and spin diffusion length $\lambda$ lies on a ferromagnetic film of thickness $t$ and saturation magnetisation $M_s$. It adds to the Gilbert damping

$$\Delta\alpha=\frac{\gamma\hbar\,g_{\rm eff}}{4\pi M_s t},\qquad \frac1{g_{\rm eff}}=\frac1{g_{\rm mix}}+\frac{2e^2}{h}\,\rho\lambda\coth\frac d\lambda .$$

Here $g_{\rm mix}$ is the real part of the mixing conductance per area, counted in channels, and its imaginary part is set to zero. The gyromagnetic ratio $\gamma$ is positive, $\mathbf m$ is the unit vector of the magnetisation, and the equation of motion is $\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}$.

The assumption examined is that one pair of constants $(\rho,\lambda)$ serves every film in a series of varied $d$.

## Comment 1, on the factor $2e^2/h$

Let $\boldsymbol\mu(z)$ be the spin accumulation, with magnitude $\mu_\uparrow-\mu_\downarrow$, at distance $z$ from the interface. The spin current into the metal, as angular momentum per area and time, is

$$\mathbf J=\frac{g_{\rm mix}}{4\pi}\left[\hbar\,\mathbf m\times\dot{\mathbf m}-\boldsymbol\mu(0)\right].$$

The first term is the pumped current and the second is the backflow. This boundary condition defines $g_{\rm mix}$, and it contains no spin loss at the interface itself.

Inside the metal each spin species carries half the conductivity, so

$$\mathbf J(z)=-\frac{\hbar}{4e^2\rho}\,\frac{d\boldsymbol\mu}{dz},\qquad \frac{d^2\boldsymbol\mu}{dz^2}=\frac{\boldsymbol\mu}{\lambda^2}.$$

The second equation takes the precession to be slow compared with spin relaxation. No spin leaves through the outer face, hence $\boldsymbol\mu(z)=\boldsymbol\mu(0)\cosh[(d-z)/\lambda]/\cosh(d/\lambda)$. The current at the interface gives

$$\boldsymbol\mu(0)=\frac{4e^2\rho\lambda}{\hbar}\coth\frac d\lambda\;\mathbf J(0).$$

Insert this into the boundary condition and solve for $\mathbf J(0)$. The result is $\mathbf J(0)=(\hbar g_{\rm eff}/4\pi)\,\mathbf m\times\dot{\mathbf m}$, where the backflow term in $1/g_{\rm eff}$ carries the factor $4e^2/(4\pi\hbar)=2e^2/h$.

The ferromagnet's angular momentum per area is $-M_st\,\mathbf m/\gamma$. Its loss at the rate $\mathbf J(0)$ adds $\gamma\mathbf J(0)/(M_st)$ to $\dot{\mathbf m}$, which is the stated $\Delta\alpha$.

## Comment 2, on where the assumption enters

Constant $\rho$ and $\lambda$ can mean two different assumptions.

- *Within one film*, $\rho$ and $\lambda$ do not depend on $z$. The hyperbolic cosine needs this, and it is kept here.
- *Across the series*, $\rho$ and $\lambda$ do not depend on $d$. Nothing in Comment 1 needs this. It enters when the formula is read as a curve in $d$ with fixed parameters.

Dropping the second assumption leaves the formula valid film by film, with $\rho(d)$ and $\lambda(d)$ in place of the constants. What is missing is a link between these two functions.

## Comment 3, on why $\rho$ and $\lambda$ move together

Take a metal whose grain size is proportional to $d$. The grain-boundary area per volume then scales as $1/d$. Let the boundaries add a momentum-scattering rate proportional to that area, isotropic and uniform through the film:

$$\frac1{\tau(d)}=\frac1{\tau_0}\left(1+\frac bd\right).$$

The length $b$ measures the strength of boundary scattering, and the index 0 marks the thick-film limit. With an unchanged density of states and Fermi velocity $v$, the Einstein relation gives $\rho\propto1/D$, where $D=v^2\tau/3$. Therefore $\rho(d)=\rho_0(1+b/d)$.

For spin relaxation take the Elliott–Yafet mechanism: each scattering event, at a boundary or elsewhere, flips the spin with the same probability $p$. Each flip changes the difference between the numbers of up and down spins by two, so the spin accumulation decays at the rate $2p/\tau$. Then $\tau_{\rm sf}=\tau/(2p)$ and

$$\lambda=\sqrt{D\tau_{\rm sf}}=\frac{v\tau}{\sqrt{6p}}=\frac{\lambda_0}{1+b/d}.$$

Two consequences follow:

$$\rho(d)\lambda(d)=\rho_0\lambda_0,\qquad \frac d{\lambda(d)}=\frac{d+b}{\lambda_0}.$$

The prefactor of the backflow term does not change. The argument of the hyperbolic cotangent is shifted.

## Comment 4, on the corrected curve

Write $r=(2e^2/h)\rho_0\lambda_0$, which is an area, and let

$$G(d)=\left[\frac1{g_{\rm mix}}+r\coth\frac d{\lambda_0}\right]^{-1}$$

be the effective conductance with constant parameters. Comment 3 turns it into

$$g_{\rm eff}(d)=G(d+b).$$

A film of thickness $d$ damps like a constant-parameter film of thickness $d+b$. Within the premises of Comment 3 this holds to all orders in $b$.

The first correction is the slope of the old curve times $b$. Differentiation gives

$$G'(d)=\frac{r}{\lambda_0\left[\dfrac{\sinh(d/\lambda_0)}{g_{\rm mix}}+r\cosh(d/\lambda_0)\right]^2}.$$

Let $f=rG\coth(d/\lambda_0)$ be the backflow term's share of $1/G$. The relative first correction is then

$$\frac{\delta(\Delta\alpha)}{\Delta\alpha}=f\,\frac{2b}{\lambda_0\sinh(2d/\lambda_0)} .$$

It is positive: stronger scattering raises the damping, because it shortens the distance over which the metal destroys spin while $\rho\lambda$ stays fixed. For $d\gg\lambda_0$ the correction falls as $e^{-2d/\lambda_0}$, although the resistivity correction $b/d$ falls as a power.

## Comment 5, on how far the first correction can be trusted

The bracket in $G'(d)$ grows with $d$, so $G'$ decreases and $G$ is concave. A concave curve lies below its tangent, hence

$$0<G(d+b)-G(d)<b\,G'(d).$$

The first correction is an upper bound on the full one. Since $G(0)=0$, concavity also gives $G'(d)<G(d)/d$. The relative correction is therefore smaller than $b/d$, and $b\ll d$ suffices to make it small.

## Comment 6, on inserting $\rho(d)$ alone

Suppose the thickness-dependent resistivity is put into the formula while $\lambda$ stays at $\lambda_0$. The backflow term then gains the factor $1+b/d$, and the first-order change is

$$\frac{\delta(\Delta\alpha)}{\Delta\alpha}=-f\,\frac bd .$$

The correction of Comment 4 can be written as $+f\,(b/d)\,(2x/\sinh2x)$ with $x=d/\lambda_0$. The last factor lies between 0 and 1. Under Elliott–Yafet relaxation, this half-correction thus has the wrong sign and, to first order, a larger magnitude than the correction it replaces.

## Comment 7, on the size in a bilayer with varied metal thickness

The numbers describe a model bilayer laid out like permalloy/Pt, with a ferromagnetic film of $t=$ 5 nm. All its material parameters are assumed:

- magnetisation $M_s=$ 800 kA/m and Landé factor 2, with $\gamma$ equal to the Landé factor times $\mu_B/\hbar$;
- $g_{\rm mix}=$ 50 nm⁻²;
- $\rho_0=$ 200 Ω nm and $\lambda_0=$ 4 nm;
- boundary-scattering length $b=$ 1 nm.

Diffusive transport is taken to hold at every thickness listed. The backflow area is $r=$ 0.0620 nm², against $1/g_{\rm mix}=$ 0.0200 nm².

The second column gives $\Delta\alpha$ with constant parameters. The other columns give changes relative to it: the first correction, the full shift $d\to d+b$, and the half-correction of Comment 6 without expansion.

| $d$ (nm) | $\Delta\alpha$, constant | first correction (%) | full shift (%) | $\rho(d)$ with $\lambda_0$ (%) |
|---|---|---|---|---|
| 2 | 0.00239 | 37.0 | 31.1 | −30.3 |
| 4 | 0.00364 | 11.1 | 8.94 | −16.7 |
| 8 | 0.00438 | 1.40 | 1.10 | −8.70 |
| 16 | 0.00450 | 0.0254 | 0.0200 | −4.51 |

In the thinnest film the full shift raises the damping by more than a quarter. In the thickest it raises it by less than a thousandth, while the half-correction still lowers it by more than a thirtieth.

## Comment 8, on parameters read from the thickness series

Because $\coth x-1=2/(e^{2x}-1)$, the departure from the thick-film limit is

$$\frac1{g_{\rm eff}(d)}-\frac1{g_{\rm eff}(\infty)}=\frac{2r}{e^{2(d+b)/\lambda_0}-1}\;\to\;2r\,e^{-2b/\lambda_0}\,e^{-2d/\lambda_0}$$

for $d\gg\lambda_0$. On a logarithmic scale the limiting slope in $d$ is $-2/\lambda_0$, free of $b$. In the model, the films of 8 nm and 16 nm give a spin diffusion length of 3.99 nm from this slope.

The prefactor is affected. Read with constant parameters, it yields $r_{\rm app}=r\,e^{-2b/\lambda_0}$ instead of $r$, a reduction by the factor 0.607. The error passes to the interface, since $1/g_{\rm mix}$ is obtained by subtracting the backflow area from $1/g_{\rm eff}(\infty)$:

$$\frac1{g_{\rm app}}=\frac1{g_{\rm mix}}+r\left(1-e^{-2b/\lambda_0}\right).$$

The model's apparent mixing conductance is 22.5 nm⁻², less than half the value put in. The thick films, whose damping is hardly changed, do not protect the fit: the missing backflow is booked as interface resistance.

The same relation supplies a check. The thick-film resistivity and the slope give $r=(2e^2/h)\rho_0\lambda_0$ independently of the prefactor. Under the premises of Comment 3, the two values of the backflow area then determine

$$b=\frac{\lambda_0}2\ln\frac r{r_{\rm app}},$$

and this length must agree with the $b$ found from $\rho(d)=\rho_0(1+b/d)$.